# Restoring Convergence of Alternating Electrothermal Solves by Under-Relaxation: verification in Python

```python
"""Alternating electrical and thermal solves for a self-heated GaN switch.

Result under test: one full alternation maps junction temperature T to
F(T) = T_cool + R_th * P(T).  With loop gain g = F'(T*) = -1.5 the device is
stable but the alternation leaves T*.  The relaxed map (1-w)*T + w*F(T) has
the same solution, error factor 1 - w*(1-g), and converges for 0 < w < 0.8.

Symbols: P heat (W), R_th thermal resistance (K/W), T_cool coolant (K),
w relaxation factor, T* (T_star) self-consistent junction temperature.
Lengths are in cm, mobilities in cm2/Vs, resistances in ohm.
"""
import numpy as np
from scipy.constants import e as q_e, k as k_B
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# Rough typical values for a 650 V class GaN-on-silicon switch
T_cool = 77.0
width, length, density = 10.0, 15e-4, 9e12
contact = 0.004                      # each of two contacts, ohm
mu_defect, mu_acoustic, mu_optical = 1.0e4, 1.2e4, 70.0
phonon_meV = 91.0
layers = np.array([2.0, 3.0, 5.0])   # chip, attach, board: K/W
R_th = layers.sum()
target_gain = -1.5
T_phonon = phonon_meV * 1e-3 * q_e / k_B


def mobility(T):
    occupation = 1.0 / np.expm1(T_phonon / T)
    return 1.0 / (1 / mu_defect + T / 300 / mu_acoustic
                  + occupation / mu_optical)


def channel_resistance(T):
    return length / (width * q_e * density * mobility(T))


def total_resistance(T):
    return 2 * contact + channel_resistance(T)


def resistance_slope(T):
    """Analytic dR/dT."""
    y = T_phonon / T
    occ = 1.0 / np.expm1(y)
    d_occ = occ * (occ + 1) * y / T
    d_inverse_mu = 1 / (300 * mu_acoustic) + d_occ / mu_optical
    return length / (width * q_e * density) * d_inverse_mu


def electrical_solve(T, volts, cells=20):
    """Nodal current continuity at frozen T; returns current and heat."""
    r = np.r_[contact, np.full(cells, channel_resistance(T) / cells), contact]
    c = 1 / r
    A = np.diag(c[:-1] + c[1:]) - np.diag(c[1:-1], 1) - np.diag(c[1:-1], -1)
    b = np.zeros(len(c) - 1)
    b[-1] = c[-1] * volts
    phi = np.r_[0.0, np.linalg.solve(A, b), volts]
    drop = np.diff(phi)
    return c[0] * drop[0], np.sum(c * drop**2)


def thermal_matrix():
    c = 1 / layers
    G = np.diag([c[0], c[0] + c[1], c[1] + c[2]])
    G[0, 1] = G[1, 0] = -c[0]
    G[1, 2] = G[2, 1] = -c[1]
    return G


G_th = thermal_matrix()


def thermal_solve(heat):
    """Heat flow through the layers at frozen heat; junction temperature."""
    return T_cool + np.linalg.solve(G_th, np.array([heat, 0.0, 0.0]))[0]


def gain_formula(T):
    return -(T - T_cool) * resistance_slope(T) / total_resistance(T)


def voltage_for(T):
    return np.sqrt((T - T_cool) * total_resistance(T) / R_th)


def slope(f, x, h=0.01):
    return (f(x + h) - f(x - h)) / (2 * h)


# Operating point chosen from the derived gain formula
grid = np.linspace(T_cool, 300, 200)
assert np.all(np.diff(gain_formula(grid)) < 0)
T_design = brentq(lambda T: gain_formula(T) - target_gain, 80, 300)
T_limit = brentq(lambda T: gain_formula(T) + 1, 80, 300)
V = voltage_for(T_design)
V_limit = voltage_for(T_limit)


def F(T):
    return thermal_solve(electrical_solve(T, V)[1])


# Independent solution and gain from the two discrete solvers
T_top = F(T_cool)
T_star = brentq(lambda T: F(T) - T, T_cool, T_top, xtol=1e-11)
gain = slope(F, T_star)
current, heat = electrical_solve(T_star, V)
assert abs(T_star - T_design) < 1e-6
assert abs(gain - target_gain) < 1e-5


def F_at_limit(T):
    return thermal_solve(electrical_solve(T, V_limit)[1])


assert abs(slope(F_at_limit, T_limit) + 1) < 1e-5

# F decreases everywhere (one root); largest slope gives a global guarantee
scan = np.linspace(T_cool, T_top, 500)
slopes = np.array([slope(F, T) for T in scan])
assert np.all(slopes < 0)
steepest = np.max(-slopes)
w_global = 2 / (1 + steepest)

# Error factor of one relaxed alternation, measured on the real solvers
measured = {}
for w in (1.0, 0.8, 0.6, 0.4, 0.2):
    T0 = T_star + 1e-3
    measured[w] = ((1 - w) * T0 + w * F(T0) - T_star) / 1e-3
    assert abs(measured[w] - (1 - w * (1 - target_gain))) < 1e-4


def relaxed_run(T, w, steps):
    path = [T]
    for _ in range(steps):
        T = (1 - w) * T + w * F(T)
        path.append(T)
    return np.array(path)


# Convergence limit at w = 0.8, tested from both sides
assert abs(relaxed_run(T_star + 0.01, 0.78, 300)[-1] - T_star) < 1e-5
assert abs(relaxed_run(T_star + 0.01, 0.82, 300)[-1] - T_star) > 0.1

# Quadratic error at w = 0.4: halving the error divides the next one by 4
next_error = [relaxed_run(T_star + d, 0.4, 1)[-1] - T_star for d in (1., .5)]
assert abs(next_error[0] / next_error[1] - 4) < 0.2

# Full steps end on a two-point cycle, from far and from near
plain = relaxed_run(T_cool, 1.0, 400)
near = relaxed_run(T_star + 0.01, 1.0, 400)
for path in (plain, near):
    assert abs(path[-1] - path[-3]) < 1e-6
    assert min(abs(path[-2:] - T_star)) > 10
best = relaxed_run(T_cool, 0.4, 8)

# Same solution for every relaxation factor and every start
counts = {}
for w in (0.1, 0.2, 0.4, 0.6):
    assert w < w_global
    for start in (T_cool, 150.0, 300.0, T_top):
        T, n = start, 0
        while abs(F(T) - T) > 1e-6 and n < 1000:
            T = (1 - w) * T + w * F(T)
            n += 1
        assert abs(T - T_star) < 1e-6
        if start == T_cool:
            counts[w] = n

# Small step is not small error
w_slow, T_old = 0.05, T_cool
while True:
    T_new = T_old + w_slow * (F(T_old) - T_old)
    last_step = T_new - T_old
    if abs(last_step) < 0.01:
        break
    T_old = T_new
left_error = T_star - T_new
rate = w_slow * (1 - target_gain)
assert abs(left_error / last_step / ((1 - rate) / rate) - 1) < 0.02
residual = F(T_new) - T_new
assert abs(residual / (1 - target_gain) / left_error - 1) < 0.02

# Same operating point under fixed current


def heat_fixed_current(T):
    return current**2 / electrical_solve(T, 1.0)[0]


def F_current(T):
    return thermal_solve(heat_fixed_current(T))


gain_current = slope(F_current, T_star)
assert abs(gain_current + target_gain) < 1e-5


def transient_rate(mapping):
    """Rate of a small deviation in units of 1/tau, one heat capacity."""
    run = solve_ivp(lambda s, y: [mapping(y[0]) - y[0]], (0, 1),
                    [T_star + 0.01], rtol=1e-10, atol=1e-10)
    return np.log((run.y[0, -1] - T_star) / 0.01)


rate_V = transient_rate(F)
rate_I = transient_rate(F_current)
assert abs(rate_V + 2.5) < 1e-3 and abs(rate_I - 0.5) < 1e-3

# Several heat capacities: eigenvalues of the thermal ladder with feedback
capacities = np.array([0.01, 0.1, 1.0])     # J/K
feedback = np.zeros((3, 3))
feedback[0, 0] = 1.0
dP_V = slope(lambda T: electrical_solve(T, V)[1], T_star)
dP_I = slope(heat_fixed_current, T_star)
modes_V, modes_I = [np.sort(np.linalg.eigvals(
    (-G_th + d * feedback) / capacities[:, None]).real) for d in (dP_V, dP_I)]
assert modes_V[-1] < 0 < modes_I[-1]

# Neglected effects, each re-solved at the same voltage
v_sat = 1.5e7                                # cm/s, rough


def with_velocity_saturation(T):
    mu, r = mobility(T), channel_resistance(T)

    def amps(u):
        return u / (r * (1 + mu * u / (length * v_sat)))
    u = brentq(lambda u: u + 2 * contact * amps(u) - V, 0, V)
    return T_cool + R_th * V * amps(u)


def with_silicon_conductivity(T):
    """Chip layer: conductivity ~ T^-1.3, 2 K/W at 300 K."""
    P = V**2 / total_resistance(T)
    T_case = T_cool + (R_th - layers[0]) * P
    power = (T_case / 300)**-0.3 - 0.3 * layers[0] * P / 300
    return 300 * power**(-1 / 0.3)


def with_metal_series(T):
    r = channel_resistance(T) + 2 * contact * T / 300
    return T_cool + R_th * V**2 / r


def with_superheat(T):
    return T_cool + 10 + R_th * V**2 / total_resistance(T)


def with_uneven_chip(T):
    d = 0.1 * (T - T_cool)
    conductance = (1 / total_resistance(T + d)
                   + 1 / total_resistance(T - d)) / 2
    return T_cool + R_th * V**2 * conductance


def with_trapping(T):
    r = 2 * contact + 1.2 * channel_resistance(T)
    return T_cool + R_th * V**2 / r


effects = {
    "velocity saturation 1.5e7 cm/s": with_velocity_saturation,
    "silicon conductivity ~T^-1.3": with_silicon_conductivity,
    "series part is metal, ~T": with_metal_series,
    "coolant superheat 10 K": with_superheat,
    "chip halves +-10% of rise": with_uneven_chip,
    "trapping, channel R +20%": with_trapping}
effect_results = {}
for name, mapping in effects.items():
    T_e = brentq(lambda T: mapping(T) - T, T_cool + 0.1, 600)
    g_e = slope(mapping, T_e)
    T = T_cool + 1
    for _ in range(100):
        T = 0.6 * T + 0.4 * mapping(T)
    assert abs(T - T_e) < 1e-6
    effect_results[name] = (T_e, g_e)

channel_volts = current * channel_resistance(T_star)
field = channel_volts / length
gate_length, overdrive = 1.5e-4, 5.0
pinch = gate_length / length * V / (overdrive - V)


def row(values, digits=1):
    return " ".join(f"{x:.{digits}f}" for x in values)


print(f"coolant {T_cool:.0f} K; R_th {R_th:.0f} K/W, layers {row(layers, 0)}")
print(f"width {width*10:.0f} mm; length {length*1e4:.0f} um; "
      f"density {density:.1e} cm^-2")
print(f"mobility terms: defect {mu_defect:.0f}, acoustic {mu_acoustic:.0f}, "
      f"optical {mu_optical:.0f} cm2/Vs")
print(f"phonon {phonon_meV:.0f} meV = {T_phonon:.0f} K; "
      f"contacts 2 x {contact*1e3:.0f} mohm")
for T in (T_cool, T_star, 300.0):
    print(f"at {T:.2f} K: mobility {mobility(T):.0f} cm2/Vs, "
          f"R {total_resistance(T)*1e3:.2f} mohm")
print(f"dR/dT at T*: {resistance_slope(T_star)*1e3:.4f} mohm/K")
print(f"voltage {V:.4f} V; current {current:.3f} A; heat {heat:.3f} W")
print(f"T* {T_star:.4f} K; rise {T_star-T_cool:.4f} K")
print(f"loop gain from solvers {gain:.5f}; dP/dT {dP_V:.5f} W/K")
print(f"gain -1 at {V_limit:.4f} V, T {T_limit:.2f} K")
print("plain iterates (K):", row(plain[:9]))
print("w=0.4 iterates (K):", row(best, 4))
print("cycle from coolant start (K):", row(np.sort(plain[-2:]), 2))
print("cycle from T*+0.01 K (K):", row(np.sort(near[-2:]), 2))
print("plain errors from +0.01 K (K):", row(near[:7] - T_star, 4))
for w, factor in measured.items():
    print(f"w {w:.1f}: measured error factor {factor:.4f}")
for w, n in counts.items():
    print(f"w {w:.1f}: {n} alternations to residual 1e-6 K")
print(f"w=0.4, error 1 K -> {next_error[0]*1e3:.3f} mK, "
      f"0.5 K -> {next_error[1]*1e3:.3f} mK")
print(f"F(T_cool) {T_top:.2f} K; steepest |F'| {steepest:.4f} at "
      f"{scan[np.argmax(-slopes)]:.0f} K")
print(f"global guarantee for w below {w_global:.4f}")
print(f"w {w_slow}: last step {last_step:.5f} K, error left "
      f"{left_error:.5f} K, residual {residual:.5f} K")
print(f"fixed current: loop gain {gain_current:.5f}")
print(f"deviation rate (1/tau): fixed V {rate_V:.4f}, fixed I {rate_I:.4f}")
print("ladder heat capacities (J/K):", row(capacities, 2))
print("ladder rates, fixed V (1/s):", row(modes_V, 4))
print("ladder rates, fixed I (1/s):", row(modes_I, 4))
print("neglected effects, same voltage:")
for name, (T_e, g_e) in effect_results.items():
    print(f"  {name}: T {T_e:.1f} K, gain {g_e:.3f}")
print(f"channel field {field:.0f} V/cm; over 3 MV/cm: {field/3e6:.1e}")
print(f"low-field drift velocity / v_sat: "
      f"{mobility(T_star)*field/v_sat:.3f}")
print(f"gate {gate_length*1e4:.1f} um, overdrive {overdrive:.0f} V: "
      f"pinching adds at most {100*pinch:.1f} % to channel R")
print(f"boiling area at 10 W/cm2: {heat/10:.2f} cm2")
print("PASS")
```

Printed output:

```
coolant 77 K; R_th 10 K/W, layers 2 3 5
width 100 mm; length 15 um; density 9.0e+12 cm^-2
mobility terms: defect 10000, acoustic 12000, optical 70 cm2/Vs
phonon 91 meV = 1056 K; contacts 2 x 4 mohm
at 77.00 K: mobility 8237 cm2/Vs, R 20.63 mohm
at 252.57 K: mobility 2552 cm2/Vs, R 48.77 mohm
at 300.00 K: mobility 1615 cm2/Vs, R 72.40 mohm
dR/dT at T*: 0.4166 mohm/K
voltage 0.9253 V; current 18.975 A; heat 17.557 W
T* 252.5744 K; rise 175.5744 K
loop gain from solvers -1.50000; dP/dT -0.15000 W/K
gain -1 at 0.6642 V, T 207.86 K
plain iterates (K): 77.0 492.0 114.3 468.8 118.4 465.7 119.1 465.3 119.2
w=0.4 iterates (K): 77.0000 243.0172 252.8076 252.5745 252.5744 252.5744 252.5744 252.5744 252.5744
cycle from coolant start (K): 119.17 465.18
cycle from T*+0.01 K (K): 119.17 465.18
plain errors from +0.01 K (K): 0.0100 -0.0150 0.0225 -0.0337 0.0506 -0.0759 0.1139
w 1.0: measured error factor -1.5000
w 0.8: measured error factor -1.0000
w 0.6: measured error factor -0.5000
w 0.4: measured error factor 0.0000
w 0.2: measured error factor 0.5000
w 0.1: 69 alternations to residual 1e-6 K
w 0.2: 29 alternations to residual 1e-6 K
w 0.4: 4 alternations to residual 1e-6 K
w 0.6: 28 alternations to residual 1e-6 K
w=0.4, error 1 K -> 2.573 mK, 0.5 K -> 0.643 mK
F(T_cool) 492.04 K; steepest |F'| 1.9550 at 200 K
global guarantee for w below 0.6768
w 0.05: last step 0.00997 K, error left 0.06980 K, residual 0.17454 K
fixed current: loop gain 1.50000
deviation rate (1/tau): fixed V -2.5000, fixed I 0.5001
ladder heat capacities (J/K): 0.01 0.10 1.00
ladder rates, fixed V (1/s): -69.1142 -4.4835 -0.2689
ladder rates, fixed I (1/s): -42.3542 -1.7388 0.2263
neglected effects, same voltage:
  velocity saturation 1.5e7 cm/s: T 247.4 K, gain -1.369
  silicon conductivity ~T^-1.3: T 248.7 K, gain -1.678
  series part is metal, ~T: T 254.3 K, gain -1.651
  coolant superheat 10 K: T 256.6 K, gain -1.448
  chip halves +-10% of rise: T 253.4 K, gain -1.465
  trapping, channel R +20%: T 242.0 K, gain -1.447
channel field 516 V/cm; over 3 MV/cm: 1.7e-04
low-field drift velocity / v_sat: 0.088
gate 1.5 um, overdrive 5 V: pinching adds at most 2.3 % to channel R
boiling area at 10 W/cm2: 1.76 cm2
PASS
```
